# Fourth-Root Thickening of a Layer Fed by Coarsening Grain Boundaries: a numerical check

```python
"""
Result under test: a layer fed only along the boundaries of columnar grains,
whose width obeys d^2 = d0^2 + k t, has the thickness
    h^2 = (4 A / k) (d - d0) = 4 A t / (d + d0),   A = 2 delta D_b eps,
so that h tends to (4 A / sqrt(k))^(1/2) t^(1/4) when d >> d0.
Symbols: delta boundary width, D_b boundary diffusivity, eps = (layer volume
per delivered atom) x (concentration difference along the boundary),
k grain-growth constant, D_l lattice diffusivity, t time.
Internal units: nm and s.  Parameters are rough, in the regime of a tin-fed
Nb3Sn layer between thick bronze and niobium.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp

HOUR = constants.hour
CM = constants.centi / constants.nano          # nm in one cm

delta = 0.5                                    # nm
D_b = 5e-11 * CM**2                            # nm^2/s
eps = 0.1
d0 = 20.0                                      # nm
k = 0.06                                       # nm^2/s
D_l = 1e-18 * CM**2                            # nm^2/s
D_bronze = 1e-10 * CM**2                       # nm^2/s
tin_ratio = 0.5       # tin density of bronze / tin density of layer
A = 2 * delta * D_b * eps                      # nm^3/s
t_end = 100 * HOUR


def width(t):
    return np.sqrt(d0**2 + k * t)


def thickness(t):
    return np.sqrt(4 * A * t / (width(t) + d0))


def limiting_law(t):
    return np.sqrt(4 * A / np.sqrt(k)) * t**0.25


def local_exponent(t):
    return (1 + d0 / width(t)) / 4


# --- boundary area fraction of hexagonal columns, by random points ---------
rng = np.random.default_rng(1)
s = 0.05                                       # delta / d
px = rng.uniform(-0.6, 0.6, 3_000_000)
py = rng.uniform(-0.6, 0.6, 3_000_000)
reach = np.zeros_like(px)
for angle in (0, np.pi / 3, 2 * np.pi / 3):
    reach = np.maximum(reach, abs(px * np.cos(angle) + py * np.sin(angle)))
inside = reach < 0.5
fraction = np.sum(inside & (reach > 0.5 - s / 2)) / np.sum(inside)
# 2s is the thin-boundary value; s^2 is the overlap at the column corners
assert abs(fraction / (2 * s - s**2) - 1) < 0.01


# --- full diffusion problem along the boundaries with a moving front -------
def moving_front(cells, h_start):
    x = np.linspace(0, 1, cells + 1)
    dx = x[1]

    def rhs(t, y):
        u = np.concatenate(([1.0], y[:-1], [0.0]))
        h = y[-1] * h_start
        front_slope = (3 * u[-1] - 4 * u[-2] + u[-3]) / (2 * dx)
        speed = -eps * (2 * delta / width(t)) * D_b * front_slope / h
        du = (D_b / h**2 * (u[2:] - 2 * u[1:-1] + u[:-2]) / dx**2
              + x[1:-1] * speed / h * (u[2:] - u[:-2]) / (2 * dx))
        return np.append(du, speed / h_start)

    start = np.append(1 - x[1:-1], 1.0)
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    bend = np.max(abs(sol.y[:-1, -1] - (1 - x[1:-1])))
    return sol.y[-1, -1] * h_start, bend


h_start = 100.0
h_coarse, _ = moving_front(20, h_start)
h_full, profile_bend = moving_front(40, h_start)
h_quasi = np.sqrt(h_start**2 + 4 * A / k * (width(t_end) - d0))
assert abs(h_full / h_quasi - 1) < 2e-3        # storage is of order eps*f
assert profile_bend < 2e-3
mesh_shift = abs(h_full - h_coarse)
assert mesh_shift < 1e-3 * h_full


# --- closed law and local exponent against quadrature of the rate ----------
def thickness_by_quadrature(t, lattice=0.0):
    # q = sqrt(time) as integration variable
    value = quad(lambda q: 2 * q * 2 * eps
                 * (lattice + 2 * delta * D_b / width(q * q)),
                 0, np.sqrt(t), epsabs=0, epsrel=1e-11, limit=500)[0]
    return np.sqrt(value)


def measured_exponent(t, lattice=0.0):
    step = 0.01
    up = thickness_by_quadrature(t * np.exp(step), lattice)
    down = thickness_by_quadrature(t * np.exp(-step), lattice)
    return np.log(up / down) / (2 * step)


for t in (100.0, HOUR, t_end, 1e9):
    assert abs(thickness(t) / thickness_by_quadrature(t) - 1) < 1e-8
    assert abs(measured_exponent(t) - local_exponent(t)) < 1e-5
assert abs(thickness_by_quadrature(1e13) / limiting_law(1e13) - 1) < 1e-4

# --- strong lattice diffusion restores parabolic growth --------------------
strong = 50.0                                  # nm^2/s, test value only
for t in (HOUR, t_end, 1e9):
    closed = np.sqrt(2 * eps * strong * t + 4 * A / k * (width(t) - d0))
    assert abs(closed / thickness_by_quadrature(t, strong) - 1) < 1e-8
assert measured_exponent(1e9, strong) > 0.49
assert measured_exponent(1e9) < 0.251


# --- other grain-growth powers, and slices that keep their first width -----
def late_growth(m, frozen):
    """Unit-coefficient growth in log time; returns late exponent and h."""
    def rhs(L, y):
        h, resistance = y
        d = np.exp(m * L)
        dh = np.exp(L) / (resistance if frozen else d * h)
        return [dh, d * dh]
    last = np.log(1e20)
    sol = solve_ivp(rhs, (0, last), [1.0, 1.0], method="LSODA",
                    rtol=1e-9, atol=1e-12, t_eval=[last - 1, last])
    assert sol.success
    return np.log(sol.y[0, 1] / sol.y[0, 0]), sol.y[0, 1]


late_exponents = {}
for name, m in (("0", 0.0), ("1/3", 1 / 3), ("1/2", 0.5)):
    late_exponents[name], h_late = late_growth(m, False)
    assert abs(late_exponents[name] - (1 - m) / 2) < 1e-4
frozen_exponent, h_frozen_late = late_growth(0.5, True)
frozen_factor = h_frozen_late / h_late         # h_late belongs to m = 1/2
assert abs(frozen_exponent - 0.25) < 1e-4
assert abs(frozen_factor - np.sqrt(3)) < 1e-3


# the same frozen-width case with the numbers of the example
def frozen_rate(q):
    d = width(q * q)
    resistance = np.sqrt(4 * A / (3 * k) * (d**3 - d0**3))
    return 2 * q * A / resistance


h_frozen = quad(frozen_rate, 0, np.sqrt(t_end), limit=300)[0]


def frozen_ode(q, y):
    dh = 2 * q * A / y[1]
    return [dh, width(q * q) * dh]


h_one = np.sqrt(2 * A / d0)                    # thickness after 1 s
check = solve_ivp(frozen_ode, (1, np.sqrt(t_end)), [h_one, d0 * h_one],
                  method="LSODA", rtol=1e-9, atol=1e-9)
assert abs(check.y[0, -1] / h_frozen - 1) < 1e-3

# --- spreading over the front of a round column: drop at its centre --------
n = 400
edge = np.linspace(0, 0.5, n + 1)              # column of unit diameter
dr = edge[1]
matrix = np.zeros((n, n))
load = (edge[1:]**2 - edge[:-1]**2) / 2        # unit uptake per area
for i in range(n):
    if i > 0:
        matrix[i, i] += edge[i] / dr
        matrix[i, i - 1] -= edge[i] / dr
    if i < n - 1:
        matrix[i, i] += edge[i + 1] / dr
        matrix[i, i + 1] -= edge[i + 1] / dr
    else:
        matrix[i, i] += edge[i + 1] / (dr / 2)  # rim held at zero drop
centre_drop = np.linalg.solve(matrix, load)[0]
assert abs(centre_drop * 16 - 1) < 1e-3        # d^2/16 per unit uptake


# --- depletion of the bronze at its surface --------------------------------
def speed_times_2q(q):
    d = width(q * q)
    return 2 * A / (d * np.sqrt(4 * A / (d + d0)))


def depletion_integrand(angle):
    # time = t_end sin^2(angle) removes both end-point singularities
    q = np.sqrt(t_end) * np.sin(angle)
    return speed_times_2q(q)


depletion = (quad(depletion_integrand, 0, np.pi / 2)[0]
             / np.sqrt(np.pi * D_bronze))
cells = 400
dz = 6 * np.sqrt(D_bronze * t_end) / cells


def bronze_rhs(q, w):
    flow = np.zeros(cells + 1)
    flow[0] = speed_times_2q(q)
    flow[1:-1] = -2 * q * D_bronze * np.diff(w) / dz
    return -np.diff(flow) / dz


bronze = solve_ivp(bronze_rhs, (0, np.sqrt(t_end)), np.zeros(cells),
                   method="LSODA", lband=1, uband=1, rtol=1e-7, atol=1e-10)
assert bronze.success
end_speed = A / (width(t_end) * thickness(t_end))
surface = bronze.y[0, -1] + end_speed * dz / (2 * D_bronze)
assert abs(surface / depletion - 1) < 0.01

# --- numbers of the example ------------------------------------------------
d_end, h_end = width(t_end), thickness(t_end)
t_near = ((d0 / 0.04)**2 - d0**2) / k          # exponent reaches 0.26
assert abs(measured_exponent(t_near) - 0.26) < 1e-5
K_min = 10 * 2 * delta * D_b / (h_end * d_end)

print("INPUTS (rough, chosen)")
print(f"boundary width delta = {delta} nm")
print(f"boundary diffusivity D_b = {D_b / CM**2:.1e} cm2/s")
print(f"driving factor eps = {eps}")
print(f"first grain width d0 = {d0:.0f} nm")
print(f"grain-growth constant k = {k} nm2/s")
print(f"lattice diffusivity D_l = {D_l / CM**2:.1e} cm2/s")
print(f"tin diffusivity in bronze = {D_bronze / CM**2:.1e} cm2/s")
print(f"tin density, bronze/layer = {tin_ratio}")
print("GROWTH")
print(f"A = {A:.1f} nm3/s")
print(f"4A/k = {4 * A / k:.0f} nm")
print("time h | width nm | thickness nm | exponent | limit law nm")
for hours in (1, 10, 100, 1000):
    t = hours * HOUR
    print(f"{hours:5d} | {width(t):6.1f} | {thickness(t):7.1f} | "
          f"{local_exponent(t):.3f} | {limiting_law(t):7.1f}")
print(f"thickness at 100 h = {h_end / 1000:.2f} um")
print(f"exponent 0.26 reached at {t_near / HOUR:.0f} h")
print(f"grain width then = {width(t_near):.0f} nm")
print(f"100 h, no coarsening: {np.sqrt(2 * A * t_end / d0):.0f} nm")
print(f"100 h, slices keep first width: {h_frozen:.0f} nm")
print(f"ratio to uniform width at 100 h = {h_frozen / h_end:.3f}")
print(f"late ratio to uniform width = {frozen_factor:.4f}")
print("LATE EXPONENTS FROM INTEGRATION")
for name, value in late_exponents.items():
    print(f"width ~ t^{name}: thickness exponent {value:.4f}")
print(f"slices keep first width: exponent {frozen_exponent:.4f}")
print("NEGLECTED EFFECTS AT 100 h")
print(f"boundary area fraction = {2 * delta / d_end:.5f}")
print(f"corner overlap at d0 = {100 * delta / (2 * d0):.2f} %")
print(f"moving-front run, start 100 nm: {h_full:.2f} nm")
print(f"closed law, same start: {h_quasi:.2f} nm")
print(f"mesh shift, 20 to 40 cells: {mesh_shift:.1e} nm")
print(f"lattice/boundary flux = {D_l * d_end / (2 * delta * D_b):.1e}")
print(f"width for equal fluxes = {2 * delta * D_b / D_l / CM:.1f} cm")
print(f"front spreading, equal delta*D: {100 * d_end / (8 * h_end):.2f} %")
print(f"K for 10:1 drop, boundary:reaction = {K_min / CM:.1e} cm/s")
print(f"bronze surface tin loss = {100 * depletion / tin_ratio:.1f} %")
print("tests ok")
```

Output:

```
INPUTS (rough, chosen)
boundary width delta = 0.5 nm
boundary diffusivity D_b = 5.0e-11 cm2/s
driving factor eps = 0.1
first grain width d0 = 20 nm
grain-growth constant k = 0.06 nm2/s
lattice diffusivity D_l = 1.0e-18 cm2/s
tin diffusivity in bronze = 1.0e-10 cm2/s
tin density, bronze/layer = 0.5
GROWTH
A = 500.0 nm3/s
4A/k = 33333 nm
time h | width nm | thickness nm | exponent | limit law nm
    1 |   24.8 |   400.8 | 0.451 |   699.9
   10 |   50.6 |  1009.9 | 0.349 |  1244.7
  100 |  148.3 |  2068.2 | 0.284 |  2213.4
 1000 |  465.2 |  3852.2 | 0.261 |  3936.0
thickness at 100 h = 2.07 um
exponent 0.26 reached at 1156 h
grain width then = 500 nm
100 h, no coarsening: 4243 nm
100 h, slices keep first width: 2794 nm
ratio to uniform width at 100 h = 1.351
late ratio to uniform width = 1.7320
LATE EXPONENTS FROM INTEGRATION
width ~ t^0: thickness exponent 0.5000
width ~ t^1/3: thickness exponent 0.3333
width ~ t^1/2: thickness exponent 0.2500
slices keep first width: exponent 0.2500
NEGLECTED EFFECTS AT 100 h
boundary area fraction = 0.00674
corner overlap at d0 = 1.25 %
moving-front run, start 100 nm: 2070.08 nm
closed law, same start: 2070.62 nm
mesh shift, 20 to 40 cells: 1.2e-03 nm
lattice/boundary flux = 3.0e-06
width for equal fluxes = 5.0 cm
front spreading, equal delta*D: 0.90 %
K for 10:1 drop, boundary:reaction = 1.6e-08 cm/s
bronze surface tin loss = 5.3 %
tests ok
```
